# Zero skewness and excess kurtosis 3/N of stress-induced threshold mismatch

**Question**

I am working on bias temperature instability in small transistors and am stuck on an exercise about matched pairs.

Each charged oxide defect shifts the threshold voltage by a random step. The steps are independent and exponentially distributed, and the number of charged defects in a transistor is Poisson distributed with mean $N$. Two identical transistors receive the same stress, and their shifts are independent. I must show that their threshold mismatch has zero skewness but excess kurtosis $3/N$.

For one transistor I find skewness $3/\sqrt{2N}$ and excess kurtosis $6/N$. When I subtract the two shifts, I see that the asymmetry should cancel. But why doesn't the kurtosis cancel as well, or else stay at $6/N$? Does the result need large $N$? And would it matter for a real pair with about a dozen defects per device?

**Answer**

The kurtosis is halved because the fourth cumulants of the two devices add, while the squared variance in the denominator grows fourfold. No large-$N$ approximation is involved. The result does need the mismatch to be the part created by stress, and it needs trapping that is not influenced by the shift already present. For a dozen defects the first condition matters numerically; how much the second matters depends on how the feedback acts.

**What is being compared**

Let $V_A$ and $V_B$ be the magnitudes of the two threshold shifts, so that the sign convention for p-channel devices plays no role. Write

$$V_A=\sum_{i=1}^{n}x_i,\qquad P(n)=e^{-N}\frac{N^n}{n!},\qquad p(x)=\frac{1}{\eta}e^{-x/\eta}\quad(x\ge0).$$

Here $\eta$ is the mean step and $n$ is independent of the steps. An empty sum is zero. $V_B$ is an independent copy with the same $N$ and $\eta$. The mismatch studied here is

$$D=V_A-V_B,$$

which is the mismatch after stress minus the mismatch before stress. Note that $N$ counts defects per transistor; the pair contains $2N$ on average.

For a variable with variance $\sigma^2$, skewness is the third central moment divided by $\sigma^3$. Excess kurtosis is the fourth central moment divided by $\sigma^4$, minus 3, which makes it zero for a Gaussian.

**One transistor**

For $\eta s<1$, a single step has

$$\langle e^{sx}\rangle=\frac1\eta\int_0^\infty e^{-(1/\eta-s)x}\,dx=\frac{1}{1-\eta s}.$$

With $n$ steps, independence gives the $n$th power of this. Averaging over the Poisson number,

$$\langle e^{sV_A}\rangle=e^{-N}\sum_{n=0}^{\infty}\frac{1}{n!}\left(\frac{N}{1-\eta s}\right)^n=\exp\left[N\left(\frac{1}{1-\eta s}-1\right)\right].$$

The cumulants $\kappa_k$ are defined by $\ln\langle e^{sV}\rangle=\sum_k\kappa_k s^k/k!$. Expanding the geometric series for $|\eta s|<1$,

$$\ln\langle e^{sV_A}\rangle=N\sum_{k=1}^{\infty}\eta^k s^k
\quad\Longrightarrow\quad \kappa_k=N\,k!\,\eta^k .$$

The first four are $N\eta$, $2N\eta^2$, $6N\eta^3$ and $24N\eta^4$. Your single-device results follow:

$$\frac{\kappa_3}{\kappa_2^{3/2}}=\frac{6N}{(2N)^{3/2}}=\frac{3}{\sqrt{2N}},\qquad
\frac{\kappa_4}{\kappa_2^2}=\frac{24N}{4N^2}=\frac6N .$$

**The difference**

Because the devices are independent, $\langle e^{sD}\rangle=\langle e^{sV_A}\rangle\langle e^{-sV_B}\rangle$. The logarithms add, and replacing $s$ by $-s$ gives the $k$th cumulant of the second device a factor $(-1)^k$:

$$\kappa_k(D)=\kappa_k(V_A)+(-1)^k\kappa_k(V_B)=N\,k!\,\eta^k\,[1+(-1)^k].$$

Odd cumulants vanish. In particular the mean and the third central moment are zero, so the skewness is zero. The same follows from symmetry: exchanging two identical devices turns $D$ into $-D$ without changing its distribution.

The even cumulants double:

$$\kappa_2(D)=4N\eta^2,\qquad \kappa_4(D)=48N\eta^4.$$

To connect these with the fourth moment, exponentiate the cumulant series through order $s^4$:

$$\langle e^{sD}\rangle=1+\frac{\kappa_2}{2}s^2+\left(\frac{\kappa_4}{24}+\frac{\kappa_2^2}{8}\right)s^4+\dots$$

The coefficient of $s^4$ must equal $\langle D^4\rangle/24$, so $\langle D^4\rangle=\kappa_4+3\kappa_2^2$. Therefore

$$\frac{\langle D^4\rangle}{\langle D^2\rangle^2}-3=\frac{\kappa_4}{\kappa_2^2}=\frac{48N\eta^4}{16N^2\eta^4}=\frac3N .$$

This answers your first doubt. Subtraction removes the difference between left and right tails, but both tails remain: a large step in $A$ produces a large positive $D$, and one in $B$ a large negative $D$.

As a check, I integrated the moments of $D$ numerically over the two device distributions. For $N=0.5$, 3 and 12 the excess kurtosis came out as 6, 1 and 0.25. A separate random sample of two million pairs at $N=12$ gave skewness 0.0004 and excess kurtosis 0.247.

**The full distribution and its two limits**

Setting $s=it$ and adding the two exponents gives

$$N\left[\frac{1}{1-i\eta t}+\frac{1}{1+i\eta t}-2\right]
=2N\left[\frac{1}{1+\eta^2t^2}-1\right],$$

so that

$$\phi(t)=\langle e^{itD}\rangle=\exp\left[-\frac{2N\eta^2t^2}{1+\eta^2t^2}\right].$$

The function $1/(1+\eta^2t^2)$ belongs to a step that is exponential in size and has either sign with equal probability. The mismatch is thus a Poisson sum of such two-sided steps, with mean number $2N$.

For large $N$, measure $D$ in units of its standard deviation $2\eta\sqrt N$ by setting $t=u/(2\eta\sqrt N)$. The exponent becomes

$$-\frac{u^2/2}{1+u^2/(4N)}\longrightarrow-\frac{u^2}{2},$$

which is the Gaussian limit. For small $N$, most pairs contain no charged defect, and a fraction of about $2N$ contains one. A single exponential step has $\langle x^2\rangle=2\eta^2$ and $\langle x^4\rangle=24\eta^4$, so $\langle D^2\rangle\approx4N\eta^2$ and $\langle D^4\rangle\approx48N\eta^4$. Their ratio gives $3/N$ to leading order. The large kurtosis here describes many zeros and a few large events.

**Numbers for a small transistor**

Take rough typical values for a planar p-channel transistor with a high-k metal gate, of about the 28 nm generation: width 100 nm, length 30 nm and SiO$_2$-equivalent electrical thickness 1.5 nm. Let the density of charged defects be $4\times10^{11}$ cm$^{-2}$. The area is 3000 nm$^2=3\times10^{-11}$ cm$^2$, hence

$$N=(4\times10^{11})(3\times10^{-11})=12.$$

One elementary charge spread uniformly over the channel interface would shift the threshold by $q t_{\rm ox}/(3.9\,\varepsilon_0 \times\text{area})=2.32$ mV. Current in a small channel follows uneven paths, and a defect above a critical path has a larger effect. I allow for this with an assumed factor of 2, so $\eta=4.64$ mV. Then

$$\langle V_A\rangle=12\times4.64=55.7\ \text{mV},\qquad
\sigma_D=2\times4.64\sqrt{12}=32.1\ \text{mV}.$$

The excess kurtosis is $3/12=0.25$. That looks small, but it is a statement about a fourth moment, and the far tails differ from a Gaussian by much more.

To find them, separate the probability $p_0=e^{-2N}$ that both devices have no charged defect. The rest of $D$ has a symmetric density $f$, whose Fourier transform is $\phi-p_0$. Inverting it and integrating $f$ from $-d$ to $d$ gives

$$P(|D|>d)=1-p_0-\frac2\pi\int_0^\infty[\phi(t)-p_0]\frac{\sin(td)}{t}\,dt .$$

| Limit | This model | Gaussian, same variance |
|---|---:|---:|
| $3\sigma_D$ | $4.2\times10^{-3}$ | $2.7\times10^{-3}$ |
| $4\sigma_D$ | $2.4\times10^{-4}$ | $6.3\times10^{-5}$ |
| $5\sigma_D$ | $9.9\times10^{-6}$ | $5.7\times10^{-7}$ |

At $5\sigma_D$ the ratio is about 17. Direct integration over the two device distributions gave the same three model probabilities. They are properties of the model, and the discussion of feedback below shows why they should not be carried over to a device.

**Which assumptions produce the 3, and which produce the zero**

For any other step distribution with finite fourth moment, the same Poisson average gives $\kappa_k=N\langle x^k\rangle$ for one device. The mismatch then has

$$\text{excess kurtosis}=\frac{2N\langle x^4\rangle}{(2N\langle x^2\rangle)^2}
=\frac{\langle x^4\rangle}{2N\langle x^2\rangle^2}.$$

Exponential steps give $24/(2\times4N)=3/N$. Equal steps give $1/(2N)$, or 0.042 at $N=12$. The factor 3 therefore carries information about the step distribution, while the factor $1/N$ appears because every cumulant is proportional to the mean count.

A spread of trap depths is one such change. Suppose a step is $x=uy$, where $y$ is exponential and $u$ is an independent factor that decreases as the defect lies further from the channel. The result is multiplied by $\langle u^4\rangle/\langle u^2\rangle^2$. For $u$ uniform between 0.6 and 1 this factor is 1.08, and the kurtosis rises from 0.25 to 0.27.

The zero skewness depends on equal stress. If the mean counts are $N_A$ and $N_B$ at equal $\eta$, then $\kappa_2=2\eta^2(N_A+N_B)$, $\kappa_3=6\eta^3(N_A-N_B)$ and $\kappa_4=24\eta^4(N_A+N_B)$, so

$$\text{skewness}=\frac{3(N_A-N_B)}{\sqrt2\,(N_A+N_B)^{3/2}},\qquad
\text{excess kurtosis}=\frac{6}{N_A+N_B}.$$

For counts of 13.2 and 10.8 the skewness is 0.043. The excess kurtosis stays at 0.25 because the sum of the counts is unchanged.

The mean count may also vary from pair to pair while remaining common to both partners. At fixed $N$, $\langle D^4\rangle=48\eta^4(N+N^2)$. If $N$ has mean $\bar N$ and relative standard deviation $c$, then $\langle N^2\rangle=\bar N^2(1+c^2)$, and

$$\frac{48[\bar N+\bar N^2(1+c^2)]}{16\bar N^2}-3=\frac3{\bar N}+3c^2 .$$

A 10% spread raises 0.25 to 0.28.

**Mismatch before stress**

If you analyse the total mismatch after stress, the initial mismatch must be included. Model it as an independent Gaussian with zero mean and standard deviation $\sigma_0$. It adds $\sigma_0^2$ to the variance but nothing to the fourth cumulant:

$$\text{excess kurtosis}=\frac{48N\eta^4}{(4N\eta^2+\sigma_0^2)^2}.$$

With a rough matching coefficient of 1.5 mV µm, $\sigma_0=1.5/\sqrt{0.1\times0.03}=27.4$ mV. This is comparable with $\sigma_D$, and the excess kurtosis falls to 0.084. To look for $3/N$, subtract each pair's initial mismatch first.

**Recovery and temperature**

Some defects discharge between stress and measurement. Suppose each one remains charged with probability $r$, independently of the others and of its step size. The generating function of the count, $\langle z^n\rangle=e^{N(z-1)}$, then has $z$ replaced by $1-r+rz$, which gives $e^{rN(z-1)}$. The count is still Poisson, with mean $rN$. For $r=0.7$, $N$ becomes 8.4 and the excess kurtosis rises to 0.36.

Temperature enters in the same way if it changes only the mean count. Assume that the 12 defects refer to stress at 398 K, and that the mean count has an activation energy of 0.08 eV at fixed bias and stress time. At 300 K it would be 5.6, giving an excess kurtosis of 0.54. The distribution is less Gaussian at the lower temperature, although the mismatch itself is smaller.

**Feedback from the shift itself**

A threshold shift reduces the gate overdrive and hence the oxide field, which slows further capture. This breaks the Poisson assumption. Let $v=V/\eta$, and let $s$ be the number of captures expected so far if there were no feedback, so that $s$ runs from 0 to $N$. As a linear model, let the capture rate per unit $s$ be $1-av$.

If the rate varies as the cube of an overdrive of 600 mV, linearization gives $a=3\times4.64/600=0.0232$. The cube is a rough assumption.

During $ds$, a capture multiplies $e^{\theta v}$ by an average factor $1/(1-\theta)$. With $M=\langle e^{\theta v}\rangle$,

$$\frac{\partial M}{\partial s}=\left(\frac1{1-\theta}-1\right)\langle(1-av)e^{\theta v}\rangle
=\frac{\theta}{1-\theta}\left(M-a\frac{\partial M}{\partial\theta}\right).$$

Divide by $M$, set $K=\ln M$, and compare powers of $\theta$. The second and fourth cumulants of $v$ obey

$$\kappa_2'=2-2a\kappa_1-2a\kappa_2,$$
$$\kappa_4'=24-24a\kappa_1-24a\kappa_2-12a\kappa_3-4a\kappa_4 .$$

To first order in $a$, insert the values without feedback, $\kappa_k=k!\,s$, on the right. Integration to $s=N$ gives $\kappa_2=2N-3aN^2$ and $\kappa_4=24N-120aN^2$. For the pair,

$$\frac{2\kappa_4}{(2\kappa_2)^2}\approx\frac3N(1-5aN)(1+3aN)\approx\frac3N-6a .$$

Weak feedback of this form therefore lowers the kurtosis: it suppresses further capture most strongly in the devices that have already shifted far. In the example the expansion gives 0.111, but $5aN=1.4$ is not small, so this value must be compared with the full solution.

Solving the moment equations without that expansion gives a mean count of 10.5, $\sigma_D=26$ mV and an excess kurtosis of 0.116. Putting the reduced count into $3/N$ would give 0.29, which errs in the wrong direction. A simulation of individual captures in 500,000 pairs, with the rate set to zero wherever $1-av$ is negative, gave 0.108, which differs from 0.116 by sampling noise of order 0.01. The skewness remains zero, since both devices follow the same law.

This reduction depends on the rate responding to the measured shift $V$, random step sizes included. A field that is uniform over the channel responds instead to the trapped charge, that is, to the count $n$. With a rate $1-bn$ the count is binomial, with $1/b$ trials and probability $p=1-e^{-bN}$, so $K=b^{-1}\ln[1+p\theta/(1-\theta)]$. To first order in $b$ this gives $\kappa_2=2N-2bN^2$ and $\kappa_4=24N-48bN^2$, and the excess kurtosis of the pair stays at $3/N$. For $b=3\times2.32/600$ the full result is 0.252, with a mean count of 11.2 and $\sigma_D=30$ mV.

This also limits the tail table. Since $V_B\ge0$, a mismatch of $5\sigma_D=161$ mV requires a shift of at least 161 mV in one device. The linear rate has then fallen to $1-3\times161/600\approx0.2$ of its initial value, and the cubic rate that it approximates has fallen to $(1-161/600)^3\approx0.4$, while the table assumes no change at all. With the cubic rate acting through $V$, the probability beyond 161 mV falls to about $8\times10^{-8}$, and even the probability beyond $3\sigma_D=96$ mV falls from $4.2\times10^{-3}$ to about $6\times10^{-4}$.

**How to read this for a real pair**

The dimensions, defect density and matching coefficient above are rough values for the stated class of transistor, not data for a particular process. For these values feedback through the measured shift, with the linearized rate, lowers the excess kurtosis of the stress-induced mismatch from 0.25 to about 0.12. The full cubic rate, proportional to $(1-V/600\ \text{mV})^3$, gives about 0.16, so the linear form exaggerates the effect. Both numbers rest on the assumed cube and on a capture rate that follows the full measured shift. If the rate follows only the number of trapped charges, the excess kurtosis stays near 0.25, so these models do not settle the size of the effect in a real device. The overdrive alone corresponds to an oxide field of $0.6\ \text{V}/1.5\ \text{nm}=4$ MV/cm, about 0.4 of a rough breakdown field of 10 MV/cm. This margin does not exclude gate tunnelling or slow creation of new defects, neither of which is modelled here.

The relation $N=3/(\text{excess kurtosis})$ is thus a way to count defects when the initial mismatch has been subtracted, the steps are exponential, the mean count is uniform across pairs and $aN$ is small. Since $aN$ is the assumed rate exponent times the feedback-free mean shift divided by the overdrive, the last condition favours small shifts.

It also takes many pairs, since a single pair has no measurable kurtosis. At $N=12$ without feedback, the excess kurtosis estimated from 1000 pairs scatters by about 0.2 around its true value of 0.25, which is too much for a useful count. With 10,000 pairs the scatter is still about 0.07. The numerical output below gives most of the values behind the comparisons in this answer.

## Table of computed values

```
width, length, thickness: 100, 30, 1.5 nm
charged defect density: 4.0e+11 cm^-2
mean defects per device N: 12.00
charge-sheet step: 2.320 mV
percolation factor: 2.0
mean step eta: 4.640 mV
mean shift of one device: 55.68 mV
std of one device: 22.73 mV
one device skewness, excess kurtosis: 0.6124, 0.5000
mismatch std: 32.15 mV
mismatch excess kurtosis, quadrature: 0.250000
mismatch excess kurtosis, 3/N: 0.250000
sampled pairs: 2000000
sampled skewness, excess kurtosis: 0.0004, 0.2469
excess kurtosis by quadrature at N=0.5: 6.000000
excess kurtosis by quadrature at N=3.0: 1.000000
P(|D|>3 std): 4.235e-03, Gaussian 2.700e-03, ratio 1.57
P(|D|>4 std): 2.429e-04, Gaussian 6.334e-05, ratio 3.84
P(|D|>5 std): 9.917e-06, Gaussian 5.733e-07, ratio 17.30
equal steps, excess kurtosis: 0.04167
unequal counts 13.2, 10.8: skewness 0.0433, excess kurtosis 0.2500
matching coefficient before stress: 1.5 mV um
initial mismatch std: 27.39 mV
excess kurtosis with initial mismatch: 0.0839
common relative spread of N: 0.10
excess kurtosis with this spread: 0.2800
fraction left after recovery: 0.70
N, excess kurtosis after recovery: 8.40, 0.3571
smallest depth factor u: 0.60
depth multiplier, excess kurtosis: 1.0803, 0.2701
gate overdrive: 600 mV, capture power 3
feedback coefficient per mean step: 0.02320
mean defects with feedback: 10.474
mismatch std with feedback: 26.13 mV
excess kurtosis with feedback: 0.1161
3/(mean defects with feedback): 0.2864
simulated excess kurtosis with feedback: 0.1080
stress, room temperature: 398, 300 K
activation energy of N: 0.08 eV
N, excess kurtosis at room temperature: 5.60, 0.5356
oxide field from overdrive: 4.00 MV/cm
rough breakdown field: 10 MV/cm, field ratio 0.40
```
